# Debugging a numerical check: Adiabatic Spin-Transfer Torque from Electron States in a Planar Spin Spiral

```python
# Result under test: an electron in the planar spiral exchange field
#   H = p^2/2m - (Delta/2) sigma.n(x),  n = (cos qx, sin qx, 0),
# has an out-of-plane spin s_z = +-hbar^2 k q/(m W), odd in k, with
# W^2 = Delta^2 + (hbar^2 k q/m)^2 (+ lower band, - upper band).
# The torque of s_z on the texture is minus the spin-current divergence;
# under current it is the adiabatic torque -(hbar/2) P j_n dn/dx.
# k: electron's screw wavenumber, q: spiral's, Delta: exchange splitting,
# P: flow polarization, j_n: particle flow. Model tests use hbar = m = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

# ---- Test: laboratory-frame diagonalization on a ring with three turns
delta, q, turns, npts = 2.0, 1.5, 3, 61
length = 2 * np.pi * turns / q
x = np.arange(npts) * length / npts
wavenumbers = 2 * np.pi / length * np.arange(-(npts // 2), npts // 2 + 1)
waves = np.exp(1j * np.outer(x, wavenumbers)) / np.sqrt(npts)
momentum = (waves * wavenumbers) @ waves.conj().T
kinetic = momentum @ momentum / 2
flip = np.diag(-delta / 2 * np.exp(-1j * q * x))
ham = np.block([[kinetic, flip], [flip.conj().T, kinetic]])
one, zero = np.eye(npts), np.zeros((npts, npts))
screw = np.block([[momentum + q / 2 * one, zero],
                  [zero, momentum - q / 2 * one]])
# a small multiple of the commuting screw momentum separates k from -k
_, states = np.linalg.eigh(ham + 0.0123 * screw)
n_field = np.array([np.cos(q * x), np.sin(q * x), 0 * x])
n_turn = np.array([-np.sin(q * x), np.cos(q * x), 0 * x])
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
tested = 0
equilibrium_sz, absolute_sz = 0.0, 0.0
for psi in states.T:
    k = np.vdot(psi, screw @ psi).real
    energy = np.vdot(psi, ham @ psi).real
    if abs(k) > 5:
        continue
    tested += 1
    spinor = psi.reshape(2, npts) * np.sqrt(npts)
    p_spinor = (momentum @ spinor.T).T
    spin = np.einsum('ax,iab,bx->ix', spinor.conj(), pauli, spinor).real
    current = 0.5 * np.einsum('ax,iab,bx->ix', spinor.conj(), pauli,
                              p_spinor).real
    divergence = (1j * momentum @ current.T).T.real
    torque = delta / 2 * np.cross(spin.T, n_field.T).T
    centre = (k * k + q * q / 4) / 2
    band = 1 if energy < centre else -1
    root = np.hypot(delta, k * q)
    assert abs(energy - centre + band * root / 2) < 1e-9
    predicted = band * (delta * n_field
                        + k * q * np.array([0 * x, 0 * x, 1 + 0 * x])) / root
    assert np.allclose(spin, predicted, atol=1e-8)
    assert np.allclose(torque, divergence, atol=1e-7)
    assert np.allclose(torque, q * k / 2 * band * delta / root * n_turn,
                       atol=1e-7)
    occupation = expit(-(energy - 2.0) / 0.3)
    equilibrium_sz += occupation * spin[2].mean()
    absolute_sz += occupation * abs(spin[2].mean())
assert tested == 2 * np.sum(np.abs(wavenumbers + q / 2) <= 5)
assert absolute_sz > 0.5 and abs(equilibrium_sz) < 1e-7

# ---- Test: drifting spiral, electrons and local spins evolved together
q, local_spin = 0.7, 4.0
ks = np.array([-0.5, 0.2, 0.7, 1.3, -0.9])
bands = np.array([1, 1, 1, 1, -1])


def tilted_spin(speed):
    field_z = q * (ks - speed)
    root = np.hypot(delta, field_z)
    return bands * delta / root, bands * field_z / root


def drift_balance(speed):
    along = tilted_spin(speed)[0]
    return (local_spin + along.sum() / 2) * speed - (ks * along).sum() / 2


def coupled_motion(t, y):
    up, down, n = y[:5], y[5:10], y[10:].real
    n_plus = n[0] + 1j * n[1]
    d_up = -1j * ((ks - q / 2)**2 / 2 * up
                  - delta / 2 * (n[2] * up + np.conj(n_plus) * down))
    d_down = -1j * ((ks + q / 2)**2 / 2 * down
                    - delta / 2 * (n_plus * up - n[2] * down))
    cross = 2 * np.sum(up.conj() * down)
    total = np.array([cross.real, cross.imag,
                      np.sum(abs(up)**2 - abs(down)**2)])
    d_n = delta / (2 * local_spin) * np.cross(n, total)
    return np.concatenate([d_up, d_down, d_n])


drift = brentq(drift_balance, -2, 2, xtol=1e-14)
sz_start = tilted_spin(drift)[1]
start = np.concatenate([np.sqrt((1 + sz_start) / 2),
                        bands * np.sqrt((1 - sz_start) / 2),
                        [1, 0, 0]]).astype(complex)
run = solve_ivp(coupled_motion, (0, 10), start, method='DOP853',
                rtol=1e-10, atol=1e-12, t_eval=np.linspace(0, 10, 21))
n_run = run.y[10:].real
assert abs(drift) > 0.1
assert np.allclose(n_run[0], np.cos(q * drift * run.t), atol=1e-6)
assert np.allclose(n_run[1], -np.sin(q * drift * run.t), atol=1e-6)
assert np.max(np.abs(n_run[2])) < 1e-6

# ---- Test: perpendicular spin of an electron accelerated by a force
q, force, ramp, k_start = 0.8, 0.02, 40.0, 0.3


def k_of_time(t):
    return k_start + force * (t / 2 - ramp / (2 * np.pi)
                              * np.sin(np.pi * t / ramp))


def spin_motion(t, s):
    return np.cross(s, [delta, 0, k_of_time(t) * q])


s_start = np.array([delta, 0, k_start * q]) / np.hypot(delta, k_start * q)
s_end = solve_ivp(spin_motion, (0, ramp), s_start, method='DOP853',
                  rtol=1e-10, atol=1e-12).y[:, -1]
root = np.hypot(delta, k_of_time(ramp) * q)
s_perp = -force * q * delta / root**3
assert abs(s_end[1] / s_perp - 1) < 0.02  # finite ramp time

# ---- Test: spin relaxation turns the torque by 1/(Delta tau_sf)
tau_test = 7.0
precession = np.array([np.cross(row, [1, 0, 0]) for row in np.eye(3)]).T
response = np.linalg.solve(delta * precession - np.eye(3) / tau_test,
                           [0, -1.0, 0])
assert abs(abs(response[1] / response[2]) - 1 / (delta * tau_test)) < 1e-12

# ---- Test: wall at rest under adiabatic torque, tilted by 45 degrees
easy, hard, phi = 1.0, 0.5, -np.pi / 4
width = 1 / np.sqrt(easy + hard * np.sin(phi)**2)


def wall(pos):
    theta = 2 * np.arctan(np.exp(pos / width))
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


pos, step = np.linspace(-4, 4, 41), 1e-3
m0, m_right, m_left = wall(pos), wall(pos + step), wall(pos - step)
b_eff = (m_right - 2 * m0 + m_left) / step**2
b_eff[2] += easy * m0[2]
b_eff[1] -= hard * m0[1]
rate = (-np.cross(m0.T, b_eff.T).T
        - hard * width / 2 * (m_right - m_left) / (2 * step))
assert np.max(np.abs(rate)) < 1e-5

# ---- Fermi-surface quadrature of the torque, units eV and nm
hb2m = const.hbar**2 / const.m_e / const.e * 1e18
nodes, weights = np.polynomial.legendre.leggauss(80)


def band_matrix(k, q_nm, split):
    mid = hb2m * (k * k + q_nm**2 / 4) / 2
    zee = hb2m * k * q_nm / 2
    return np.array([[mid - zee, -split / 2], [-split / 2, mid + zee]])


def torque_polarization(q_nm, split, fermi):
    torque_sum = flow_sum = 0.0
    for band in (0, 1):
        k_f = brentq(lambda k: np.linalg.eigvalsh(
            band_matrix(k, q_nm, split))[band] - fermi, 0, 50, xtol=1e-13)
        for node, weight in zip(nodes, weights):
            k = k_f * node
            vec = np.linalg.eigh(band_matrix(k, q_nm, split))[1][:, band]
            s_z = vec[0]**2 - vec[1]**2
            speed = hb2m * (k - q_nm * s_z / 2)
            torque_sum += k_f * weight * speed * split / 2 * s_z
            flow_sum += k_f * weight * speed**2
    return 2 * torque_sum / (q_nm * flow_sum)


split, fermi, half_turn = 2.0, 3.0, 100.0
q_nm = np.pi / half_turn
k_up = np.sqrt(2 * (fermi + split / 2) / hb2m)
k_dn = np.sqrt(2 * (fermi - split / 2) / hb2m)
n_up, n_dn = k_up**3 / (6 * np.pi**2), k_dn**3 / (6 * np.pi**2)
dens = n_up + n_dn
p_collinear = (n_up - n_dn) / dens
p_spiral = torque_polarization(q_nm, split, fermi)
dev_big = torque_polarization(0.4, split, fermi) / p_collinear - 1
dev_small = torque_polarization(0.2, split, fermi) / p_collinear - 1
assert abs(p_spiral / p_collinear - 1) < 1e-3
assert abs(dev_big) > 1e-4 and abs(dev_big / dev_small - 4) < 0.2

# ---- Worked example, model metallic wire (the splitting is a model choice)
j_cm2, ms_ka = 1e8, 800.0
j_si, ms = j_cm2 * 1e4, ms_ka * 1e3
mu_b = const.physical_constants['Bohr magneton'][0]
q_si = q_nm * 1e9
tilt_up = np.arctan(hb2m * k_up * q_nm / split)
tilt_dn = np.arctan(hb2m * k_dn * q_nm / split)
torque_density = const.hbar / 2 * p_spiral * j_si / const.e * q_si
mean_sz = 2 * torque_density / (split * const.e * dens * 1e27)
spin_density = ms * const.hbar / (2 * mu_b)
u = const.hbar * p_spiral * j_si / (2 * const.e * spin_density)
electron_ms = (n_up - n_dn) * 1e27 * mu_b

# ---- Sizes of neglected effects (assumed inputs, not those of permalloy,
# whose spin-flip time is nearer 0.01 to 0.02 ps)
rho_uohm_cm, tau_sf_ps, heat_cap, hard_mt, temp = 30.0, 0.1, 4.0, 100.0, 300.0
rho = rho_uohm_cm * 1e-8
tau = const.m_e / (dens * 1e27 * const.e**2 * rho)
accel_ratio = const.hbar / (tau * split * const.e)
flip_ratio = const.hbar / (tau_sf_ps * 1e-12 * split * const.e)
heating = rho * j_si**2 / (heat_cap * 1e6) * 1e-9
lam = half_turn / np.pi
u_crit = const.e / const.m_e * hard_mt * 1e-3 * lam * 1e-9 / 2
j_crit = j_cm2 * u_crit / u
p_lifetime = (2 * n_up - n_dn) / (2 * n_up + n_dn)
kt = const.k * temp / const.e
root_e = np.linspace(0, 3, 6001)


def thermal_density(level):
    values = 2 * root_e**2 * expit(-(root_e**2 - level) / kt)
    return np.sum(values) * (root_e[1] - root_e[0])


cold_total = 2 / 3 * ((fermi + split / 2)**1.5 + (fermi - split / 2)**1.5)
mu = brentq(lambda m: thermal_density(m + split / 2)
            + thermal_density(m - split / 2) - cold_total, 2.5, 3.5)
warm_up = thermal_density(mu + split / 2)
warm_dn = thermal_density(mu - split / 2)
p_warm = (warm_up - warm_dn) / (warm_up + warm_dn)

print(f"exchange splitting: {split:.1f} eV")
print(f"Fermi energy above midpoint of band bottoms: {fermi:.1f} eV")
print(f"length of half turn: {half_turn:.0f} nm")
print(f"spiral wavenumber q: {q_nm:.5f} 1/nm")
print(f"hbar^2/m: {hb2m:.5f} eV nm^2")
print(f"majority Fermi wavenumber: {k_up:.3f} 1/nm")
print(f"minority Fermi wavenumber: {k_dn:.3f} 1/nm")
print(f"majority electron density: {n_up:.2f} 1/nm^3")
print(f"minority electron density: {n_dn:.2f} 1/nm^3")
print(f"tilt at majority Fermi point: {tilt_up*1e3:.2f} mrad")
print(f"tilt at minority Fermi point: {tilt_dn*1e3:.2f} mrad")
print(f"collinear polarization: {p_collinear:.4f}")
print(f"polarization from spiral torque: {p_spiral:.4f}")
print(f"relative change by finite q: {p_spiral/p_collinear-1:.2e}")
print(f"same at q = 0.4 1/nm: {dev_big:.3e}")
print(f"same at q = 0.2 1/nm: {dev_small:.3e}")
print(f"current density: {j_cm2:.1e} A/cm^2")
print(f"saturation magnetization: {ms_ka:.0f} kA/m")
print(f"conduction-electron part of it: {electron_ms/1e3:.0f} kA/m")
print(f"torque density: {torque_density/1e3:.3f} kJ/m^3")
print(f"torque density / magnetization: {torque_density/ms*1e3:.2f} mT")
print(f"mean s_z per electron under current: {mean_sz:.2e}")
print(f"drift speed u: {u:.1f} m/s (= nm/ns)")
print(f"time to drift one half turn: {half_turn/u:.2f} ns")
print(f"rough resistivity: {rho_uohm_cm:.0f} microohm cm")
print(f"momentum lifetime: {tau*1e15:.2f} fs")
print(f"acceleration torque ratio: {accel_ratio:.3f}")
print(f"assumed spin-flip time: {tau_sf_ps:.1f} ps")
print(f"spin-relaxation torque ratio: {flip_ratio:.4f}")
print(f"polarization, majority lifetime doubled: {p_lifetime:.3f}")
print(f"temperature of use: {temp:.0f} K")
print(f"relative thermal change of P: {p_warm/p_collinear-1:.1e}")
print(f"rough heat capacity: {heat_cap:.1f} J/(cm^3 K)")
print(f"Joule heating without cooling: {heating:.0f} K/ns")
print(f"rough hard-axis field: {hard_mt:.0f} mT")
print(f"wall width parameter: {lam:.1f} nm")
print(f"adiabatic threshold drift speed, fixed wall width: {u_crit:.0f} m/s")
print(f"adiabatic threshold current density, fixed wall width: {j_crit:.1e} A/cm^2")
print(f"model test, drift speed (hbar=m=1): {drift:.4f}")
print("checks complete")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 51, in <module>
    assert abs(energy - centre + band * root / 2) < 1e-9
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The formula was not at fault: the ring test had let in states that belong to the finite grid. At the highest grid momenta the exchange field wraps round and couples momenta near +15 and −15, so two states of energy near 105 have a mean screw momentum of only about ±2.8 and passed the selection |k| ≤ 5, although they have no definite k. The selection now also requires an energy below 50; the genuine states with |k| ≤ 5 all lie below 20, and the test that exactly two states per k are found guards against losing any. No formula, tolerance or other test is changed.

The change:

```diff
@@ -36,5 +36,8 @@
     k = np.vdot(psi, screw @ psi).real
     energy = np.vdot(psi, ham @ psi).real
-    if abs(k) > 5:
+    # At the top of the grid (energy near 105) the exchange field wraps
+    # momenta round and mixes +k with -k: such states have no definite k.
+    # All true states with |k| <= 5 lie below energy 20.
+    if abs(k) > 5 or energy > 50:
         continue
     tested += 1
```

Output now:

```
exchange splitting: 2.0 eV
Fermi energy above midpoint of band bottoms: 3.0 eV
length of half turn: 100 nm
spiral wavenumber q: 0.03142 1/nm
hbar^2/m: 0.07620 eV nm^2
majority Fermi wavenumber: 10.246 1/nm
minority Fermi wavenumber: 7.245 1/nm
majority electron density: 18.17 1/nm^3
minority electron density: 6.42 1/nm^3
tilt at majority Fermi point: 12.26 mrad
tilt at minority Fermi point: 8.67 mrad
collinear polarization: 0.4776
polarization from spiral torque: 0.4776
relative change by finite q: -3.04e-05
same at q = 0.4 1/nm: -4.880e-03
same at q = 0.2 1/nm: -1.230e-03
current density: 1.0e+08 A/cm^2
saturation magnetization: 800 kA/m
conduction-electron part of it: 109 kA/m
torque density: 4.938 kJ/m^3
torque density / magnetization: 6.17 mT
mean s_z per electron under current: 1.25e-06
drift speed u: 34.6 m/s (= nm/ns)
time to drift one half turn: 2.89 ns
rough resistivity: 30 microohm cm
momentum lifetime: 4.81 fs
acceleration torque ratio: 0.068
assumed spin-flip time: 0.1 ps
spin-relaxation torque ratio: 0.0033
polarization, majority lifetime doubled: 0.700
temperature of use: 300 K
relative thermal change of P: -6.6e-05
rough heat capacity: 4.0 J/(cm^3 K)
Joule heating without cooling: 75 K/ns
rough hard-axis field: 100 mT
wall width parameter: 31.8 nm
adiabatic threshold drift speed, fixed wall width: 280 m/s
adiabatic threshold current density, fixed wall width: 8.1e+08 A/cm^2
model test, drift speed (hbar=m=1): 0.2244
checks complete
```
